**Lepton-pair structure function of a real photon**

The program examines \(F_2=(\alpha/\pi)x\{[x^2+(1-x)^2]\ln(W^2/m^2)+8x(1-x)-1\}\) for \(W^2\gg m^2\). Here \(x\) is the Bjorken variable, \(W\) the invariant mass of the lepton pair, \(m\) the lepton mass and \(Q^2\) the virtuality of the probe. The reference calculation uses numerical Dirac matrices, unsimplified propagators and physical target polarizations, followed by Gauss–Legendre integration over angle. The program asserts conservation of the probe current, the point-fermion normalization, the two trace contractions and the massive formulas for \(F_2\) and \(F_L\). It also asserts the high-energy limit, its first mass correction and the plateau in transverse momentum. For muons at \(Q^2=10\ \mathrm{GeV}^2\) and \(x=0.3\), the output gives \(F_2=3.564\times10^{-3}\) in the limit, 0.022% above the massive result; the difference is this small because the first mass correction changes sign near \(x\approx0.27\), and it is about 0.3% at \(x=0.5\). At \(x=0.99\), close to threshold, the difference grows to about 4%.

## Numerical check

```python
# Result under test: structure function of a real photon from lepton pairs,
#   F2 = (alpha/pi) x {[x^2+(1-x)^2] ln(W^2/m^2) + 8x(1-x) - 1},  W^2 >> m^2.
# k: real target photon; q: probe, Q2 = -q^2; x = Q2/(2 k.q);
# W2 = (k+q)^2 = Q2 (1-x)/x; m: lepton mass; p, pbar: lepton and antilepton.
# c: cosine of the angle between p and k in the pair rest frame.
# F2/x, FL/x and 2 F1 are handled in units of alpha/pi unless stated.
# The reference side uses numerical Dirac matrices and full propagators.
from itertools import permutations
import numpy as np
from scipy import constants

metric = np.diag([1.0, -1.0, -1.0, -1.0])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
gamma = np.zeros((4, 4, 4), dtype=complex)
gamma[0] = np.diag([1, 1, -1, -1])
for i in range(3):
    gamma[i + 1, :2, 2:] = pauli[i]
    gamma[i + 1, 2:, :2] = -pauli[i]
unit = np.eye(4)


def dot(u, v):
    return u @ metric @ v


def slash(v):
    return np.einsum('m,mij->ij', metric @ v, gamma)


def kinematics(x, Q2, m, c):
    W2 = Q2 * (1 - x) / x
    W = np.sqrt(W2)
    beta = np.sqrt(1 - 4 * m**2 / W2)
    omega = (W2 + Q2) / (2 * W)
    k = omega * np.array([1.0, 0.0, 0.0, 1.0])
    q = np.array([W - omega, 0.0, 0.0, -omega])
    sine = np.sqrt(max(0.0, 1 - c * c))
    p = W / 2 * np.array([1.0, beta * sine, 0.0, beta * c])
    pbar = W / 2 * np.array([1.0, -beta * sine, 0.0, -beta * c])
    return k, q, p, pbar, beta, W2


def cut_tensor(x, Q2, m, c):
    """Spin and polarization sum of the squared amplitude, without e^2."""
    k, q, p, pbar, beta, W2 = kinematics(x, Q2, m, c)
    line1 = (slash(p - k) + m * unit) / (-2 * dot(k, p))
    line2 = (slash(k - pbar) + m * unit) / (-2 * dot(k, pbar))
    tensor = np.zeros((4, 4))
    for axis in (1, 2):
        eps = slash(np.eye(4)[axis])
        vertex = np.array([eps @ line1 @ g + g @ line2 @ eps for g in gamma])
        conj = np.array([gamma[0] @ v.conj().T @ gamma[0] for v in vertex])
        left = (slash(p) + m * unit) @ vertex @ (slash(pbar) - m * unit)
        tensor += np.einsum('mij,nji->mn', left, conj).real
    return tensor


def contractions(x, Q2, m, c):
    k = kinematics(x, Q2, m, c)[0]
    T = cut_tensor(x, Q2, m, c)
    k_low = metric @ k
    return -np.sum(metric * T), k_low @ T @ k_low, T[1, 1] + T[2, 2]


def quadrature(x, Q2, m, nodes=80):
    """F2/x, FL/x and 2 F1 by integrating the cut tensor over angle."""
    beta = kinematics(x, Q2, m, 0.0)[4]
    points, weights = np.polynomial.legendre.leggauss(nodes)
    ymax = np.arctanh(beta)
    total = np.zeros(3)
    for y, w in zip(ymax * points, ymax * weights):
        c = np.tanh(y) / beta
        X, Y, trans = contractions(x, Q2, m, c)
        parts = np.array([X + 12 * x**2 / Q2 * Y, 8 * x**2 / Q2 * Y, trans])
        total += w / (beta * np.cosh(y)**2) * parts
    return beta / 32 * total


def splitting(x):
    return x**2 + (1 - x)**2


def massive_formula(x, Q2, m):
    r = m**2 / Q2
    beta = np.sqrt(1 - 4 * m**2 * x / (Q2 * (1 - x)))
    L = np.log((1 + beta) / (1 - beta))
    f2 = L * (splitting(x) + 4 * x * (1 - 3 * x) * r - 8 * x**2 * r**2)
    f2 += beta * (8 * x * (1 - x) - 1 - 4 * x * (1 - x) * r)
    fl = 4 * x * (1 - x) * beta - 8 * x**2 * r * L
    return f2, fl


def limit_formula(x, Q2, m):
    W2 = Q2 * (1 - x) / x
    return splitting(x) * np.log(W2 / m**2) + 8 * x * (1 - x) - 1


def pt_density(x, Q2, m, pt2):
    """d(F2/x)/d ln pT^2, both hemispheres added."""
    beta, W2 = kinematics(x, Q2, m, 0.0)[4:]
    c = np.sqrt(1 - 4 * pt2 / (W2 * beta**2))
    value = 0.0
    for cosine in (c, -c):
        X, Y, _ = contractions(x, Q2, m, cosine)
        value += beta / 32 * (X + 12 * x**2 / Q2 * Y)
    return value * (1 - c * c) / (2 * c)


# Orderings of the four photons on the loop that allow a cut in W^2
orders = [('q',) + rest for rest in permutations(('k', 'kout', 'qout'))]
with_cut = sum('k' in (o[1], o[3]) for o in orders)
assert len(orders) == 6 and with_cut == 4

# Normalization: a massless point fermion must give F2/x = delta(1-x)
p_in = np.array([1.0, 0.0, 0.0, 1.0])
q_in = np.array([0.0, 0.0, 0.0, -2.0])
point = 0.5 * np.array([[np.trace(slash(p_in + q_in) @ g1 @ slash(p_in) @ g2)
                         for g2 in gamma] for g1 in gamma]).real
p_low = metric @ p_in
projected = -np.sum(metric * point) + 12 / 4.0 * (p_low @ point @ p_low)
point_strength = projected * 2 * np.pi / (4 * np.pi * 2 * dot(p_in, q_in))
assert abs(point_strength - 1) < 1e-12

# Current conservation and the two traces, point by point
for x, Q2, m, c in [(0.3, 2.0, 0.5, 0.4), (0.6, 5.0, 0.7, -0.8),
                    (0.1, 1.0, 1.2, 0.1)]:
    k, q, p, pbar, beta, W2 = kinematics(x, Q2, m, c)
    T = cut_tensor(x, Q2, m, c)
    assert np.max(np.abs((metric @ q) @ T)) < 1e-10 * np.max(np.abs(T)) * W2
    a, b = 2 * dot(k, p), 2 * dot(k, pbar)
    J = p / a - pbar / b
    J2 = dot(J, J)
    J2_formula = m**2 * (a + b)**2 / (a * b)**2 - W2 / (a * b)
    assert abs(J2 / J2_formula - 1) < 1e-10
    X, Y, _ = contractions(x, Q2, m, c)
    X_formula = 8 * (a / b + b / a + 2 * (Q2 - 2 * m**2) * J2)
    assert abs(X - X_formula) < 1e-9 * (1 + abs(X))
    assert abs(Y + 8 * a * b * J2) < 1e-9 * (1 + abs(Y))

# Integrated result at all masses, including near threshold
for x, Q2, m in [(0.3, 2.0, 0.5), (0.6, 5.0, 0.7), (0.1, 1.0, 1.2),
                 (0.8, 10.0, 0.1)]:
    f2, fl, two_f1 = quadrature(x, Q2, m)
    f2_formula, fl_formula = massive_formula(x, Q2, m)
    assert abs(f2 - f2_formula) < 1e-8
    assert abs(fl - fl_formula) < 1e-8
    assert abs(f2 - fl - two_f1) < 1e-8

# Limit W2 >> m^2: first correction, and the split of the constant
ratio = 1e-4
for x in (0.1, 0.3, 0.7):
    W2 = (1 - x) / x
    m = np.sqrt(ratio * W2)
    log = np.log(1 / ratio)
    f2, fl, two_f1 = quadrature(x, 1.0, m)
    correction = 4 * (1 - x) * ((1 - 3 * x) * log - (1 + 2 * x))
    measured = (f2 - limit_formula(x, 1.0, m)) / ratio
    assert abs(measured - correction) < 0.01 * abs(correction) + 0.005
    assert abs(fl - 4 * x * (1 - x)) < 20 * ratio
    constant_T = two_f1 - splitting(x) * log
    assert abs(constant_T - (4 * x * (1 - x) - 1)) < 50 * ratio

# Large W2 is enough even when Q2 equals m^2
x_small = 1 / (1 + 1e6)
small_q_quad = quadrature(x_small, 1.0, 1.0)[0]
small_q_limit = limit_formula(x_small, 1.0, 1.0)
assert abs(small_q_quad - small_q_limit) < 1e-3

# Flat transverse-momentum spectrum between m^2 and W2
plateau = []
x_pt = 0.3
W2_pt = (1 - x_pt) / x_pt
m_pt = np.sqrt(1e-6 * W2_pt)
for fraction in (1e-7, 1e-6, 1e-4, 1e-3, 1e-2, 1e-1):
    plateau.append((fraction, pt_density(x_pt, 1.0, m_pt, fraction * W2_pt)))
for x in (0.1, 0.3, 0.7):
    W2 = (1 - x) / x
    density = pt_density(x, 1.0, np.sqrt(1e-6 * W2), 1e-3 * W2)
    assert abs(density / splitting(x) - 1) < 0.02

# Worked example: muon pairs
alpha = constants.fine_structure
m_mu = constants.physical_constants[
    'muon mass energy equivalent in MeV'][0] / 1000
Q2, x = 10.0, 0.3
W2 = Q2 * (1 - x) / x
log = np.log(W2 / m_mu**2)
brace = limit_formula(x, Q2, m_mu)
massive, massive_L = massive_formula(x, Q2, m_mu)
numeric, numeric_L, numeric_T = quadrature(x, Q2, m_mu)
assert abs(numeric - massive) < 1e-8
assert abs(brace / numeric - 1) < 1e-3
unit_F = alpha / np.pi

print(f"loop orderings in all: {len(orders)}, with a W^2 cut: {with_cut}")
print(f"point-fermion strength of F2/x: {point_strength:.6f}")
print("Muon example (F2 and braces are dimensionless)")
print(f"alpha = {alpha:.8f}")
print(f"alpha/pi = {unit_F:.6e}")
print(f"muon mass m = {m_mu:.7f} GeV")
print(f"Q^2 = {Q2:.1f} GeV^2, x = {x:.1f}")
print(f"W^2 = {W2:.4f} GeV^2")
print(f"m^2 = {m_mu**2:.6f} GeV^2")
print(f"W^2/m^2 = {W2 / m_mu**2:.2f}")
print(f"ln(W^2/m^2) = {log:.5f}")
print(f"x^2+(1-x)^2 = {splitting(x):.4f}")
print(f"logarithmic part of brace = {splitting(x) * log:.5f}")
print(f"constant part 8x(1-x)-1 = {8 * x * (1 - x) - 1:.5f}")
print(f"brace, limit formula = {brace:.5f}")
print(f"brace, massive formula = {massive:.5f}")
print(f"brace, quadrature of cut = {numeric:.5f}")
print(f"FL/x in alpha/pi: massive {massive_L:.5f}, quadrature {numeric_L:.5f}")
print(f"2 F1 in alpha/pi: quadrature {numeric_T:.5f}")
print(f"F2, limit formula = {unit_F * x * brace:.6e}")
print(f"F2, massive formula = {unit_F * x * massive:.6e}")
print(f"limit/massive - 1 = {100 * (brace / massive - 1):.4f} percent")
print("Muons at Q^2 = 10 GeV^2: x, W^2 (GeV^2), F2/alpha limit, massive")
for xt in (0.1, 0.3, 0.5, 0.7, 0.9, 0.99):
    lim = xt * limit_formula(xt, Q2, m_mu) / np.pi
    full = xt * massive_formula(xt, Q2, m_mu)[0] / np.pi
    print(f"{xt:.2f}  {Q2 * (1 - xt) / xt:9.4f}  {lim:.5f}  {full:.5f}")
print("Q^2 = m^2, W^2 = 1e6 m^2: F2/x in alpha/pi")
print(f"limit {small_q_limit:.5f}, quadrature {small_q_quad:.5f}")
print("x = 0.3, m^2/W^2 = 1e-6: pT^2/W^2, d(F2/x)/d ln pT^2 in alpha/pi")
for fraction, density in plateau:
    print(f"{fraction:.0e}  {density:.5f}")
print("every check passed")
```

Printed output:

```
loop orderings in all: 6, with a W^2 cut: 4
point-fermion strength of F2/x: 1.000000
Muon example (F2 and braces are dimensionless)
alpha = 0.00729735
alpha/pi = 2.322819e-03
muon mass m = 0.1056584 GeV
Q^2 = 10.0 GeV^2, x = 0.3
W^2 = 23.3333 GeV^2
m^2 = 0.011164 GeV^2
W^2/m^2 = 2090.11
ln(W^2/m^2) = 7.64497
x^2+(1-x)^2 = 0.5800
logarithmic part of brace = 4.43408
constant part 8x(1-x)-1 = 0.68000
brace, limit formula = 5.11408
brace, massive formula = 5.11296
brace, quadrature of cut = 5.11296
FL/x in alpha/pi: massive 0.83305, quadrature 0.83305
2 F1 in alpha/pi: quadrature 4.27991
F2, limit formula = 3.563728e-03
F2, massive formula = 3.562943e-03
limit/massive - 1 = 0.0220 percent
Muons at Q^2 = 10 GeV^2: x, W^2 (GeV^2), F2/alpha limit, massive
0.10    90.0000  0.22587  0.22594
0.30    23.3333  0.48836  0.48825
0.50    10.0000  0.70010  0.69818
0.70     4.2857  0.92051  0.91427
0.90     1.1111  1.00049  0.98824
0.99     0.1010  0.39017  0.37471
Q^2 = m^2, W^2 = 1e6 m^2: F2/x in alpha/pi
limit 12.81549, quadrature 12.81554
x = 0.3, m^2/W^2 = 1e-6: pT^2/W^2, d(F2/x)/d ln pT^2 in alpha/pi
1e-07  0.08744
1e-06  0.39500
1e-04  0.57854
1e-03  0.58152
1e-02  0.59725
1e-01  0.81591
every check passed
```
